# Sheet resistance of a channel from its electron density and mobility: a numerical check

```python
"""Sheet resistance of a uniform two-dimensional electron channel.

Result under test: R_sheet = 1/(e n mu), about 312 ohm per square for
n = 1e13 cm^-2 and mu = 2000 cm^2/(V s).
n: electrons per area; mu: drift speed per field; tau: mean free-flight time;
m: effective mass in electron masses; k_F: Fermi wavenumber (two spins,
one valley); l: mean free path at the Fermi energy.
Names ending in _au are in atomic units (e = hbar = m_e = 1).
"""
import numpy as np
from scipy import constants as sc

BOHR_A = sc.physical_constants["Bohr radius"][0] / sc.angstrom
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_S = sc.physical_constants["atomic unit of time"][0]
OHM_PER_AU = sc.hbar / sc.e**2

# Input data and conversion
density_cm = 1.0e13
mobility_cm = 2000.0
angstrom_per_cm = sc.centi / sc.angstrom
density_A = density_cm / angstrom_per_cm**2
mobility_A = mobility_cm * angstrom_per_cm**2
density_au = density_A * BOHR_A**2
mobility_au = mobility_A * HARTREE_EV * TIME_S / BOHR_A**2

# Formula evaluated through atomic units and directly in SI units
sheet_au = 1.0 / (density_au * mobility_au)
sheet_ohm = sheet_au * OHM_PER_AU
density_si = density_cm / sc.centi**2
mobility_si = mobility_cm * sc.centi**2
sheet_si = 1.0 / (sc.e * density_si * mobility_si)
assert abs(sheet_ohm / sheet_si - 1) < 1e-7
assert abs(sheet_ohm - 312.0) < 0.5

# Square sample with a small voltage
side_A = 1.0e5
voltage = 0.01
field_A = voltage / side_A
electrons_in_square = density_A * side_A**2
drift_A = mobility_A * field_A
crossings_per_s = density_A * side_A * drift_A
current_A = sc.e * crossings_per_s
sample_ohm = voltage / current_A
assert abs(sample_ohm / sheet_ohm - 1) < 1e-7


def simulated_sheet_resistance(mass, seed):
    """Scatter accelerated electrons and count net crossings of a line.

    The strip is periodic along the field. Random speeds after collisions are
    kept as small as the drift speed, so that noise does not hide the drift;
    their average is zero, as for a thermal distribution.
    """
    rng = np.random.default_rng(seed)
    tau = mass * mobility_au
    field = field_A * BOHR_A / HARTREE_EV
    acceleration = field / mass
    random_speed = acceleration * tau
    number = 20000
    duration = 200 * tau
    length = 20 * acceleration * tau**2
    width = number / (density_au * length)
    position = rng.uniform(0, length, number)
    # Steady state: time since the last collision is exponential as well
    velocity = (random_speed * rng.standard_normal(number)
                + acceleration * rng.exponential(tau, number))
    time_left = np.full(number, duration)
    while np.any(time_left > 0):
        flight = np.minimum(rng.exponential(tau, number), time_left)
        position += velocity * flight + 0.5 * acceleration * flight**2
        time_left -= flight
        velocity = random_speed * rng.standard_normal(number)
    net_crossings = np.floor(position / length).sum()
    current = net_crossings / duration
    resistance = field * length / current
    return resistance * width / length * OHM_PER_AU


# Statistical error is about 0.2 percent, so 1 percent is a safe tolerance
mass = 0.2
heavy_mass = 0.4
simulated_light = simulated_sheet_resistance(mass, 11)
simulated_heavy = simulated_sheet_resistance(heavy_mass, 12)
assert abs(simulated_light / sheet_ohm - 1) < 0.01
assert abs(simulated_heavy / sheet_ohm - 1) < 0.01


def strip_resistance(cells_long, cells_wide, sheet_conductance):
    """Solve current conservation on square cells between two end contacts."""
    size = cells_long * cells_wide
    matrix = np.zeros((size, size))
    source = np.zeros(size)
    for i in range(cells_long):
        for j in range(cells_wide):
            here = i * cells_wide + j
            for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1)):
                ni, nj = i + di, j + dj
                if not 0 <= nj < cells_wide:
                    continue  # no current leaves the side edges
                if 0 <= ni < cells_long:
                    matrix[here, here] += sheet_conductance
                    matrix[here, ni * cells_wide + nj] -= sheet_conductance
                else:
                    # A contact is half a cell away from the cell centre
                    matrix[here, here] += 2 * sheet_conductance
                    if ni < 0:
                        source[here] += 2 * sheet_conductance
    potential = np.linalg.solve(matrix, source)
    current = 2 * sheet_conductance * np.sum(1 - potential[:cells_wide])
    return 1 / current


small_square = strip_resistance(10, 10, 1 / sheet_ohm)
large_square = strip_resistance(20, 20, 1 / sheet_ohm)
three_squares = strip_resistance(30, 10, 1 / sheet_ohm)
assert abs(small_square / sheet_ohm - 1) < 1e-8
assert abs(large_square / sheet_ohm - 1) < 1e-8
assert abs(three_squares / (3 * sheet_ohm) - 1) < 1e-8

# Scattering time and Fermi quantities
tau_au = mass * mobility_au
k_fermi_au = np.sqrt(2 * np.pi * density_au)
fermi_energy_au = k_fermi_au**2 / (2 * mass)
path_au = k_fermi_au * tau_au / mass
k_fermi_A = k_fermi_au / BOHR_A
path_A = path_au * BOHR_A
kf_l = k_fermi_au * path_au
quantum_ohm = sc.h / sc.e**2
sheet_from_path = quantum_ohm / kf_l
assert abs(sheet_from_path / sheet_si - 1) < 1e-7
assert kf_l > 10 and side_A / path_A > 50

# Count plane-wave states of the periodic square inside the Fermi circle
radius = k_fermi_A * side_A / (2 * np.pi)
rows = np.arange(-int(radius), int(radius) + 1)
states = 2 * np.sum(2 * np.floor(np.sqrt(radius**2 - rows**2)) + 1)
assert abs(states / electrons_in_square - 1) < 1e-3

# Linear Boltzmann conductance at finite temperature, by quadrature over k
temperature = 300.0
thermal_eV = sc.k * temperature / sc.e
thermal_au = thermal_eV / HARTREE_EV
chemical_au = thermal_au * np.log(np.expm1(fermi_energy_au / thermal_au))
k_axis = np.linspace(-0.12, 0.12, 801)
kx, ky = np.meshgrid(k_axis, k_axis, indexing="ij")
reduced = ((kx**2 + ky**2) / (2 * mass) - chemical_au) / thermal_au
occupation = 1 / (np.exp(reduced) + 1)
minus_slope = occupation * (1 - occupation) / thermal_au
weight = 2 * (k_axis[1] - k_axis[0])**2 / (2 * np.pi)**2
density_integral = weight * occupation.sum()
conductance = weight * np.sum((kx / mass)**2 * tau_au * minus_slope)
boltzmann_ohm = OHM_PER_AU / conductance
assert abs(density_integral / density_au - 1) < 1e-5
assert abs(boltzmann_ohm / sheet_ohm - 1) < 1e-5

print(f"Input density: {density_cm:.1e} cm^-2")
print(f"Input mobility: {mobility_cm:.0f} cm^2/(V s)")
print(f"Density: {density_A:.4e} angstrom^-2")
print(f"Mobility: {mobility_A:.4e} angstrom^2/(V s)")
print(f"Density: {density_au:.5e} atomic units")
print(f"Mobility: {mobility_au:.1f} atomic units")
print(f"Sheet resistance: {sheet_au:.6f} atomic units")
print(f"Atomic unit of resistance: {OHM_PER_AU:.3f} ohm")
print(f"Elementary charge: {sc.e:.6e} C")
print(f"Sheet conductance: {1 / sheet_si:.5e} siemens")
print(f"Sheet resistance: {sheet_ohm:.2f} ohm per square")
print(f"Side of square: {side_A:.1e} angstrom")
print(f"Voltage: {voltage:.3f} V")
print(f"Field: {field_A:.2e} V/angstrom")
print(f"Electrons in square: {electrons_in_square:.3e}")
print(f"Drift speed: {drift_A:.3e} angstrom/s")
print(f"Electrons crossing: {crossings_per_s:.3e} per second")
print(f"Current: {current_A:.4e} A")
print(f"Resistance of square: {sample_ohm:.2f} ohm")
print(f"Simulation, mass {mass:.1f} m_e: {simulated_light:.1f} ohm/square")
print(f"Simulation, mass {heavy_mass:.1f} m_e: "
      f"{simulated_heavy:.1f} ohm/square")
print(f"Network, 10 by 10 cells: {small_square:.2f} ohm")
print(f"Network, 20 by 20 cells: {large_square:.2f} ohm")
print(f"Network, 30 by 10 cells: {three_squares:.2f} ohm")
print(f"Chosen effective mass: {mass:.2f} electron masses")
print(f"Scattering time: {tau_au:.1f} atomic units")
print(f"Scattering time: {tau_au * TIME_S:.4e} s")
print(f"Fermi wavenumber: {k_fermi_A:.5f} angstrom^-1")
print(f"Fermi energy: {fermi_energy_au * HARTREE_EV:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_eV:.5f} eV")
print(f"Mean free path: {path_A:.1f} angstrom")
print(f"Side divided by mean free path: {side_A / path_A:.1f}")
print(f"k_F times mean free path: {kf_l:.2f}")
print(f"h/e^2: {quantum_ohm:.2f} ohm")
print(f"Resistance from mean free path: {sheet_from_path:.2f} ohm/square")
print(f"States counted in Fermi circle: {states:.0f}")
print(f"Boltzmann quadrature: {boltzmann_ohm:.2f} ohm/square")
print("checks complete")
```

Printed output:

```
Input density: 1.0e+13 cm^-2
Input mobility: 2000 cm^2/(V s)
Density: 1.0000e-03 angstrom^-2
Mobility: 2.0000e+19 angstrom^2/(V s)
Density: 2.80029e-04 atomic units
Mobility: 47010.4 atomic units
Sheet resistance: 0.075963 atomic units
Atomic unit of resistance: 4108.236 ohm
Elementary charge: 1.602177e-19 C
Sheet conductance: 3.20435e-03 siemens
Sheet resistance: 312.08 ohm per square
Side of square: 1.0e+05 angstrom
Voltage: 0.010 V
Field: 1.00e-07 V/angstrom
Electrons in square: 1.000e+07
Drift speed: 2.000e+12 angstrom/s
Electrons crossing: 2.000e+14 per second
Current: 3.2044e-05 A
Resistance of square: 312.08 ohm
Simulation, mass 0.2 m_e: 312.5 ohm/square
Simulation, mass 0.4 m_e: 312.1 ohm/square
Network, 10 by 10 cells: 312.08 ohm
Network, 20 by 20 cells: 312.08 ohm
Network, 30 by 10 cells: 936.23 ohm
Chosen effective mass: 0.20 electron masses
Scattering time: 9402.1 atomic units
Scattering time: 2.2743e-13 s
Fermi wavenumber: 0.07927 angstrom^-1
Fermi energy: 0.1197 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Mean free path: 1043.5 angstrom
Side divided by mean free path: 95.8
k_F times mean free path: 82.71
h/e^2: 25812.81 ohm
Resistance from mean free path: 312.08 ohm/square
States counted in Fermi circle: 9999978
Boltzmann quadrature: 312.08 ohm/square
checks complete
```
